# The integrated potential of a charge layer without net charge or dipole: a program that tests the result

```python
"""
Result under test: a planar charge layer rho(z) in a uniform permittivity eps,
with zero net charge Q and zero dipole P, gives no potential step, and its
potential phi (zero outside) obeys  integral phi dz = -M / (2 eps),
where M = integral z^2 rho dz is the second moment of the charge.
Units inside the program: nm, V, eV, C.  z = 0 is the middle of the oxide film.
Also tested: step of a displaced sheet, step at a permittivity boundary,
first-order change of tunnelling, and scatter caused by random point charges.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.special import k0

e = const.e
eps0 = const.epsilon_0 * 1e-9                 # C/(V nm)
uC_cm2 = 1e-20                                # 1 uC/cm2 in C/nm2
two_m = 2 * const.m_e * e / const.hbar**2 * 1e-18   # 2 m_e/hbar^2, 1/(eV nm2)

# Inputs: round values, roughly those of an HfO2 film
k_film, k_low = 20.0, 3.9
eps = k_film * eps0
thick = 4.0                                   # film thickness, nm
sigma = np.array([2.0, -3.0, 1.0]) * uC_cm2   # sheet charges
pos = np.array([-0.4, 0.0, 0.8])              # sheet positions, nm
barrier, mass, e_kin = 1.5, 0.15, 0.1         # eV, m_e, eV
bias, breakdown, temperature = 1.0, 4.0, 300.0   # V, MV/cm, K
gate_side = 20.0                              # nm

Q, P, M = sigma.sum(), sigma @ pos, sigma @ pos**2
assert abs(Q) < 1e-12 * uC_cm2 and abs(P) < 1e-12 * uC_cm2
assert abs(sigma @ (pos - 1.7)**2 / M - 1) < 1e-10   # origin does not matter
area = -M / (2 * eps)                         # predicted integral of phi, V nm


def smooth_density(z, charges, places, widths):
    """Sum of Gaussian sheets."""
    return sum(q * np.exp(-(z - p)**2 / (2 * w * w)) / (w * np.sqrt(2 * np.pi))
               for q, p, w in zip(charges, places, widths))


def step_from_left(z, rho, eps_mid):
    """Integrate Poisson from the left, where potential and field are zero."""
    disp = cumulative_trapezoid(rho, z, initial=0)
    return -np.sum(0.5 * (disp[1:] + disp[:-1]) / eps_mid * np.diff(z))


# 1. Poisson equation between short-circuited electrodes, unequal sheet widths
z = np.linspace(-thick / 2, thick / 2, 4001)
h = z[1] - z[0]
widths = np.array([0.06, 0.10, 0.08])
rho = smooth_density(z, sigma, pos, widths)
n_in = len(z) - 2
bands = np.array([-np.ones(n_in), 2 * np.ones(n_in), -np.ones(n_in)])
phi = np.zeros_like(z)
phi[1:-1] = solve_banded((1, 1), bands, h * h * rho[1:-1] / eps)
M_smooth = sigma @ (pos**2 + widths**2)
area_smooth = trapezoid(phi, z)
assert abs(area_smooth / (-M_smooth / (2 * eps)) - 1) < 1e-5
right = z >= -h / 2
half_moment = quad(lambda x: x * x * smooth_density(x, sigma, pos, widths),
                   0, 2, points=[0.1, 0.8], epsabs=1e-30)[0]
assert abs(trapezoid(phi[right], z[right]) / (-half_moment / (2 * eps)) - 1) < 1e-3
field = -np.diff(phi) / h
assert max(abs(field[0]), abs(field[-1])) < 1e-6 * abs(field).max()

# 2. Potential step: none for P = 0, P/eps for a displaced middle sheet
eps_uniform = np.full(len(z) - 1, eps)
scale = abs(phi).max()
assert abs(step_from_left(z, rho, eps_uniform)) < 1e-6 * scale
shift = 0.05
pos_moved = pos + np.array([0, shift, 0])
step_moved = sigma @ pos_moved / eps
rho_moved = smooth_density(z, sigma, pos_moved, widths)
assert abs(step_from_left(z, rho_moved, eps_uniform) / step_moved - 1) < 1e-5

# 3. Permittivity boundary inside the layer: a step although P = 0
z_bound = -0.2
z_mid = 0.5 * (z[1:] + z[:-1])
eps_two = np.where(z_mid < z_bound, k_low, k_film) * eps0
step_bound = -sigma[0] * (z_bound - pos[0]) * (1 / k_low - 1 / k_film) / eps0
rho_thin = smooth_density(z, sigma, pos, [0.03] * 3)
assert abs(step_from_left(z, rho_thin, eps_two) / step_bound - 1) < 1e-3


# 4. Tunnelling: numerical Schroedinger solution against the first-order formula
def log_transmission(charges, places, volts=0.0, m=mass, energy=e_kin):
    """ln T; the barrier top lies at barrier + e_kin above the left band edge."""
    c = two_m * m
    layer = -sum(q * abs(z_mid - p) for q, p in zip(charges, places)) / (2 * eps)
    height = barrier + e_kin - energy - volts * (z_mid / thick + 0.5) - layer
    kappa = np.sqrt(c * height)
    ch, sh = np.cosh(kappa * h), np.sinh(kappa * h)
    k_left, k_right = np.sqrt(c * energy), np.sqrt(c * (energy + volts))
    psi, slope = 1.0 + 0j, 1j * k_right
    for kap, a, b in zip(kappa[::-1], ch[::-1], sh[::-1]):
        psi, slope = psi * a - slope * b / kap, slope * a - psi * kap * b
    incoming = 0.5 * (psi + slope / (1j * k_left))
    return np.log(k_right / k_left / abs(incoming)**2)


def layer_effect(**options):
    return (log_transmission(sigma, pos, **options)
            - log_transmission([], [], **options))


kappa0 = np.sqrt(two_m * mass * barrier)
gain = two_m * mass / kappa0                  # d lnT / d(integral phi), 1/(V nm)
dlnT_formula = gain * area
dlnT_exact = layer_effect()
assert abs(dlnT_exact / dlnT_formula - 1) < 0.03   # second order in phi is left out
sym_sigma = np.array([1.0, -2.0, 1.0]) * uC_cm2
sym_d = np.sqrt(M / (2 * uC_cm2))
dlnT_sym = (log_transmission(sym_sigma, [-sym_d, 0, sym_d])
            - log_transmission([], []))
assert abs(dlnT_sym / dlnT_exact - 1) < 0.03
dlnT_bias = layer_effect(volts=bias)
dlnT_light, dlnT_heavy = layer_effect(m=0.10), layer_effect(m=0.20)
kT = const.k * temperature / e
dlnT_hot = layer_effect(energy=e_kin + kT)

# 5. Point charges between electrodes: line integral of phi across the film
density = abs(sigma) / e                      # charges per nm2
height_in_film = pos + thick / 2


def line_k(k, x):
    """Lateral Fourier transform of the line integral for one charge e at x."""
    return e / (eps * k * k) * (1 - np.cosh(k * (x - thick / 2))
                               / np.cosh(k * thick / 2))


variance = sum(n * quad(lambda k: k * line_k(k, x)**2 / (2 * np.pi),
                        1e-3, 100, limit=400)[0]
               for n, x in zip(density, height_in_film))
r = np.geomspace(1e-3, 40, 1500)
order = np.arange(1, 2000, 2)
bessel = k0(np.outer(r, order) * np.pi / thick)
variance_real, mean_real = 0.0, 0.0
for q, n, x in zip(sigma, density, height_in_film):
    w = e / (2 * np.pi * eps) * bessel @ (4 / (order * np.pi)
                                         * np.sin(order * np.pi * x / thick))
    variance_real += n * trapezoid(2 * np.pi * r * r * w * w, np.log(r))
    mean_real += np.sign(q) * n * trapezoid(2 * np.pi * r * r * w, np.log(r))
assert abs(variance_real / variance - 1) < 3e-3    # finite series and grid
assert abs(mean_real / area - 1) < 5e-3            # terms cancel tenfold
rms_line = np.sqrt(variance)
dlnT_grain = 0.5 * gain**2 * variance

# 6. Flat-band scatter of a small gate with independent random charge counts,
# averaged over the gate area. Flux through the edge of the area is neglected,
# which overstates the scatter somewhat when the gate is only a few films wide.
gate_area = gate_side**2
to_gate = thick / 2 - pos
rms_flat = e / eps * np.sqrt(np.sum(density * to_gate**2) / gate_area)
rng = np.random.default_rng(7)
counts = rng.poisson(density * gate_area, size=(200000, 3)) * np.sign(sigma)
sheet_field = np.cumsum(counts, axis=1) * e / (gate_area * eps)
lengths = np.diff(np.append(pos, thick / 2))
flat = -sheet_field @ lengths
assert abs(flat.std() / rms_flat - 1) < 0.01       # sampling error
assert abs(flat.mean()) < 0.015 * rms_flat

# Numbers for the example with thin sheets
E1, E2 = sigma[0] / eps, (sigma[0] + sigma[1]) / eps
phi_min = -E1 * (pos[1] - pos[0])
left_area = -sigma[0] * pos[0]**2 / (2 * eps)
right_area = -sigma[2] * pos[2]**2 / (2 * eps)
assert abs(0.5 * phi_min * (pos[2] - pos[0]) / area - 1) < 1e-10  # triangle area
bias_field = 10 * bias / thick


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("relative permittivity of film", k_film)
show("film thickness", thick, "nm")
for q, p in zip(sigma, pos):
    print(f"sheet charge {q / uC_cm2:+.1f} uC/cm2 at {p:+.1f} nm")
show("second moment M", M / uC_cm2, "uC/cm2 nm2")
show("field between sheets 1 and 2", 10 * E1, "MV/cm")
show("field between sheets 2 and 3", 10 * E2, "MV/cm")
show("lowest potential, at middle sheet", 1e3 * phi_min, "mV")
show("integral of phi, left half", 1e3 * left_area, "mV nm")
show("integral of phi, right half", 1e3 * right_area, "mV nm")
show("integral of phi, total -M/(2 eps)", 1e3 * area, "mV nm")
show("mean potential over film", 1e3 * area / thick, "mV")
print("smooth sheets, widths (nm):", *widths)
show("smooth sheets, Poisson solution integral", 1e3 * area_smooth, "mV nm")
show("smooth sheets, -M/(2 eps)", -1e3 * M_smooth / (2 * eps), "mV nm")
show("point charges, lateral mean of line integral", 1e3 * mean_real, "mV nm")
show("displacement of middle sheet", shift, "nm")
show("step after displacement", 1e3 * step_moved, "mV")
show("relative permittivity left of boundary", k_low)
show("position of permittivity boundary", z_bound, "nm")
show("step with boundary inside layer", 1e3 * step_bound, "mV")
show("barrier above electron energy", barrier, "eV")
show("electron kinetic energy in electrode", e_kin, "eV")
show("tunnelling mass", mass, "m_e")
show("decay constant kappa", kappa0, "1/nm")
show("gain d lnT / d(integral phi)", gain, "1/(V nm)")
show("change of ln T, first-order formula", dlnT_formula)
show("change of ln T, Schroedinger solution", dlnT_exact)
show("symmetric layer of equal M, spacing", sym_d, "nm")
show("symmetric layer, change of ln T", dlnT_sym)
show("applied bias", bias, "V")
show("change of ln T under bias", dlnT_bias)
show("change of ln T, mass 0.10 m_e", dlnT_light)
show("change of ln T, mass 0.20 m_e", dlnT_heavy)
show("thermal energy at 300 K", 1e3 * kT, "meV")
show("change of ln T, electron hotter by kT", dlnT_hot)
show("applied field", bias_field, "MV/cm")
show("largest field, layer plus bias of the worse polarity", bias_field + 10 * max(abs(E1), abs(E2)), "MV/cm")
show("rough breakdown field (input)", breakdown, "MV/cm")
show("charge spacing in sparsest sheet", 1 / np.sqrt(density.min()), "nm")
show("rms line integral, random charges", 1e3 * rms_line, "mV nm")
show("ln T gain from graininess, no lateral spreading of the wave", dlnT_grain)
show("gate side", gate_side, "nm")
show("rms flat-band scatter, edge flux neglected", 1e3 * rms_flat, "mV")
show("same by random sampling", 1e3 * flat.std(), "mV")
print("tests ok")
```

It prints:

```
relative permittivity of film: 20
film thickness: 4 nm
sheet charge +2.0 uC/cm2 at -0.4 nm
sheet charge -3.0 uC/cm2 at +0.0 nm
sheet charge +1.0 uC/cm2 at +0.8 nm
second moment M: 0.96 uC/cm2 nm2
field between sheets 1 and 2: 1.129 MV/cm
field between sheets 2 and 3: -0.5647 MV/cm
lowest potential, at middle sheet: -45.18 mV
integral of phi, left half: -9.035 mV nm
integral of phi, right half: -18.07 mV nm
integral of phi, total -M/(2 eps): -27.11 mV nm
mean potential over film: -6.776 mV
smooth sheets, widths (nm): 0.06 0.1 0.08
smooth sheets, Poisson solution integral: -26.64 mV nm
smooth sheets, -M/(2 eps): -26.64 mV nm
point charges, lateral mean of line integral: -27.11 mV nm
displacement of middle sheet: 0.05 nm
step after displacement: -8.471 mV
relative permittivity left of boundary: 3.9
position of permittivity boundary: -0.2 nm
step with boundary inside layer: -93.25 mV
barrier above electron energy: 1.5 eV
electron kinetic energy in electrode: 0.1 eV
tunnelling mass: 0.15 m_e
decay constant kappa: 2.43 1/nm
gain d lnT / d(integral phi): 1.62 1/(V nm)
change of ln T, first-order formula: -0.04391
change of ln T, Schroedinger solution: -0.04375
symmetric layer of equal M, spacing: 0.6928 nm
symmetric layer, change of ln T: -0.04376
applied bias: 1 V
change of ln T under bias: -0.05458
change of ln T, mass 0.10 m_e: -0.03576
change of ln T, mass 0.20 m_e: -0.0505
thermal energy at 300 K: 25.85 meV
change of ln T, electron hotter by kT: -0.04413
applied field: 2.5 MV/cm
largest field, layer plus bias of the worse polarity: 3.629 MV/cm
rough breakdown field (input): 4 MV/cm
charge spacing in sparsest sheet: 4.003 nm
rms line integral, random charges: 228.3 mV nm
ln T gain from graininess, no lateral spreading of the wave: 0.06839
gate side: 20 nm
rms flat-band scatter, edge flux neglected: 56.46 mV
same by random sampling: 56.31 mV
tests ok
```
